# Why more silicon tetrachloride can turn growth into etching

**Q:** I grow silicon from silicon tetrachloride in hydrogen. When I raise the tetrachloride fraction, growth slows, stops, and finally the wafer gets thinner. How can more of the silicon source remove silicon?

**A:** Because the chloride can take up silicon as well as deliver it. Two reactions compete:

$$\mathrm{SiCl_4 + 2H_2 \rightleftharpoons Si(s) + 4HCl},\qquad \mathrm{SiCl_4 + Si(s) \rightleftharpoons 2SiCl_2}.$$

The first deposits a silicon atom, the second removes one. To see which wins, take a simple model. The feed contains a mole fraction $x$ of SiCl₄ and $1-x$ of H₂. It leaves in equilibrium with solid silicon at fixed temperature and total pressure $P$. The gas is ideal and holds only SiCl₄, SiCl₂, HCl and H₂; the solid is pure, so its activity is 1, and there is enough of it to be etched.

Count atoms per mole of feed. Let $n_4$, $n_2$ and $n_h$ be the amounts of SiCl₄, SiCl₂ and HCl that leave, and $D$ the silicon deposited, negative for etching. Conservation of silicon and of chlorine gives

$$x=n_4+n_2+D,\qquad 4x=4n_4+2n_2+n_h .$$

Solve the first for $D$ and insert $x$ from the second:

$$D=\frac{4n_4+2n_2+n_h}{4}-n_4-n_2=\frac{n_h}{4}-\frac{n_2}{2}.$$

Four HCl molecules in the exhaust stand for one deposited atom, and two SiCl₂ molecules for one removed atom. If SiCl₂ is struck from the model, $D=n_h/4$. This is positive for every mixed feed, because a gas containing SiCl₄ and H₂ in equilibrium with silicon must also contain some HCl. Etching in this model therefore needs the dichloride.

**Q:** That shows that etching is possible. Why should the dichloride win at high tetrachloride fraction, and could the sign change more than once?

**A:** Use the equilibrium constants. Write $p_4$, $p_2$, $h$ and $y$ for the partial pressures of SiCl₄, SiCl₂, HCl and H₂. I use bar throughout, with a standard pressure of 1 bar, so that both constants below carry the unit bar:

$$K_A=\frac{h^4}{p_4y^2},\qquad K_B=\frac{p_2^2}{p_4}.$$

Hence $h=(K_Ap_4y^2)^{1/4}$ and $p_2=(K_Bp_4)^{1/2}$, and their ratio is

$$\frac{h}{p_2}=\frac{K_A^{1/4}}{K_B^{1/2}}\,\frac{y^{1/2}}{p_4^{1/4}} .$$

The total pressure is

$$P=p_4+(K_Bp_4)^{1/2}+(K_Ap_4y^2)^{1/4}+y .$$

The right side increases with $p_4$ and with $y$. At fixed $P$, a rise in $p_4$ therefore forces $y$ down, and $h/p_2$ falls for both reasons. More tetrachloride favours SiCl₂, whose pressure grows as $p_4^{1/2}$, over HCl, which grows only as $p_4^{1/4}$ and also suffers from the loss of hydrogen.

It remains to show that $p_4$ rises with the feed fraction $x$. The solid holds neither chlorine nor hydrogen, so the gas keeps the Cl/H ratio of the feed:

$$\frac{4x}{2(1-x)}=\frac{4p_4+2p_2+h}{2y+h}=\frac{4p_4/h+2p_2/h+1}{2y/h+1}.$$

In the last form I divided numerator and denominator by $h$. Now $p_4/h\propto p_4^{3/4}y^{-1/2}$ rises with $p_4$, $p_2/h$ rises as just shown, and $y/h\propto y^{1/2}p_4^{-1/4}$ falls. The whole ratio rises strictly with $p_4$. The left side rises strictly with $x$, so $x$ and $p_4$ rise together.

At the dilute end $p_4\to0$ and $h/p_2\to\infty$, which means growth. At the other end $y\to0$ and $h/p_2\to0$, which means etching. Since $D$ has the sign of $h-2p_2$ and $h/p_2$ falls steadily in between, the sign changes once.

**Q:** Then where is the crossover?

**A:** Set $D=0$, that is $h=2p_2$. Raise this to the fourth power and insert both equilibrium constants:

$$K_Ap_4y^2=h^4=16p_2^4=16K_B^2p_4^2 .$$

Divide by $16K_B^2p_4$, which is not zero:

$$p_4=\frac{K_Ay^2}{16K_B^2}=\frac{a^2y^2}{K_B},\qquad a=\frac14\sqrt{\frac{K_A}{K_B}} .$$

The number $a$ has no unit. It follows that $p_2=\sqrt{K_Bp_4}=ay$ and $h=2ay$. The four pressures add up to $P$:

$$\frac{a^2}{K_B}y^2+(1+3a)\,y=P .$$

The positive root is

$$y=\frac{-(1+3a)+\sqrt{(1+3a)^2+4a^2P/K_B}}{2a^2/K_B}.$$

To recover the feed, note that at the crossover no silicon is lost or gained. The SiCl₄ fed is then proportional to all silicon in the gas, $p_4+p_2$. The H₂ fed is proportional to $y+h/2$, since two HCl hold the hydrogen of one H₂. With $u=p_4/y=a^2y/K_B$, division by $y$ gives

$$x^*=\frac{p_4+p_2}{p_4+p_2+y+h/2}=\frac{u+a}{u+1+2a}.$$

**Q:** Can you put numbers in?

**A:** I take round model parameters, $K_A=0.04$ bar, $K_B=0.09$ bar and $P=1$ bar. They show the mechanism; they are not thermochemical data for silicon. Then $a=\tfrac14\sqrt{0.04/0.09}=0.1667$, $a^2/K_B=0.3086$ bar⁻¹ and $1+3a=1.5$, so

$$y=\frac{-1.5+\sqrt{1.5^2+4(0.3086)}}{2(0.3086)}\ \text{bar}=0.594\ \text{bar}.$$

Next, $u=0.3086\times0.594=0.1833$, and

$$x^*=\frac{0.1833+0.1667}{0.1833+1+0.3333}=0.231 .$$

The model gas turns from growth to etching at 23 % tetrachloride. This figure follows from the chosen constants alone, so its closeness to or distance from a measured crossover says nothing about the mechanism. The other partial pressures there are 0.109 bar of SiCl₄, 0.099 bar of SiCl₂ and 0.198 bar of HCl, the last being twice the dichloride pressure as required. A direct minimization of the Gibbs energy of gas and solid, subject only to conservation of atoms, gives the same crossover; this was tested for four sets of constants and pressures.

**Q:** My growth falls off long before etching begins. Does the model show that?

**A:** It does. These are the two terms of $D$ and their difference, in moles of Si per mole of feed:

| $x$ | $n_h/4$ | $n_2/2$ | $D$ |
|---|---|---|---|
| 0.02 | 0.0162 | 0.0033 | +0.0129 |
| 0.05 | 0.0306 | 0.0126 | +0.0180 |
| 0.10 | 0.0428 | 0.0270 | +0.0158 |
| 0.20 | 0.0533 | 0.0492 | +0.0041 |
| 0.30 | 0.0571 | 0.0667 | −0.0097 |
| 0.50 | 0.0555 | 0.0951 | −0.0396 |

$D$ vanishes as $x\to0$, is positive below $x^*$ and vanishes again at $x^*$, so it must have a maximum between. Here it lies at $x=0.058$ with $D=0.0181$, at about a quarter of the crossover fraction. Between $x=0.05$ and $0.10$ the deposition term still gains 0.0122, but the removal term gains 0.0144. Growth declines from then on although more silicon is being fed.

The last row separates two effects. The HCl term has begun to fall, as it must in the end because hydrogen runs out. Yet it is still 0.0555, close to the $D=0.0574$ obtained at the same $x$ with the dichloride struck out. The falling hydrogen pressure lowers the deposition term, but it is the dichloride term that makes the balance negative.

In the dilute limit $p_4$ and $p_2$ become negligible beside $h$, and nearly all the silicon fed is deposited: 97.6 % at $x=0.001$. At $x=0.05$ the share is $0.0180/0.05$, or 36 %.

**Q:** A colleague says that the HCl made by the reduction does the etching, not the tetrachloride. Who is right?

**A:** Equilibrium cannot decide. Take half of the second reaction and subtract half of the first:

$$\mathrm{Si(s)+2HCl\rightleftharpoons SiCl_2+H_2},\qquad \frac{p_2y}{h^2}=\sqrt{\frac{K_B}{K_A}} .$$

This is your colleague's reaction, and it holds at the same equilibrium as the other two. The atom balance for $D$ asks which molecules leave, not how they were formed. What the model establishes is that a stable dichloride permits etching. The surface path is a question of kinetics.

**Q:** Can one tell from the gas alone, before it meets the wafer, whether it will etch?

**A:** Yes, if the gas first comes to equilibrium with itself. Adding half of each original reaction cancels the solid:

$$\mathrm{SiCl_4+H_2\rightleftharpoons SiCl_2+2HCl},\qquad \frac{p_2h^2}{p_4y}=\sqrt{K_AK_B}.$$

The gas then has a silicon activity $\alpha$, defined by the second reaction with the solid's activity no longer set to 1: $K_B=p_2^2/(p_4\alpha)$, so

$$\alpha=\frac{p_2^2}{K_Bp_4}.$$

Moving a small amount $\mathrm dD$ of silicon from this gas to the solid changes the Gibbs energy by $-RT\ln\alpha\,\mathrm dD$. If $\alpha>1$, deposition lowers it; if $\alpha<1$, etching does. The Gibbs energy of an ideal mixture is convex in the amounts, and it stays convex in $D$ after the gas has relaxed at each $D$. The final minimum therefore lies on the side to which the initial slope points. In the example $\alpha$ is 1.19 at $0.8x^*$, 1.00 at $x^*$ and 0.86 at $1.2x^*$. Below the crossover the gas is supersaturated with silicon, and above it the gas is undersaturated, although it carries more silicon in total.

**Q:** Suppose I must keep a rich feed. Can I get back to growth by changing the pressure?

**A:** In this four-species model, by raising it; a real gas also holds trichlorosilane, which can reverse this advice, as shown further on. The left side of the quadratic increases with $y$, so $y$ and $u=a^2y/K_B$ rise with $P$. Rewrite the crossover as

$$x^*=1-\frac{1+a}{u+1+2a},$$

which increases with $u$. At low pressure $u\to0$ and $x^*\to a/(1+2a)$, here 0.125. At high pressure $u\to\infty$ and $x^*\to1$.

The reason can be read from $h/p_2\propto(y^2/p_4)^{1/4}$. If the mole fractions of H₂ and SiCl₄ in the exhaust are held fixed, this ratio grows as $P^{1/4}$, so compression favours HCl over SiCl₂. The crossover moves from 0.138 at 0.1 bar to 0.231 at 1 bar and 0.532 at 10 bar. A feed with $x=0.30$ etches at 1 bar, with $D=-0.0097$, and grows at 10 bar, with $D=+0.0115$.

**Q:** And temperature?

**A:** It enters through both constants, so its effect depends on the enthalpies of both reactions and on the temperature at which the given constants hold. This example specifies neither. What can be shown is the effect of dichloride stability alone. With $K_A$ and $P$ kept at their values, $x^*$ is 0.746 for $K_B=0.01$ bar, 0.231 for 0.09 bar and 0.094 for 0.30 bar. In these cases a more stable dichloride brings etching at a leaner feed.

**Q:** My exhaust also contains trichlorosilane, SiHCl₃. Does that spoil the argument?

**A:** It changes the balance and limits the explanation. Let $n_3$ and $p_3$ be its amount and partial pressure. The conservation laws become $x=n_4+n_2+n_3+D$ and $4x=4n_4+2n_2+3n_3+n_h$, so

$$D=\frac{n_h}{4}-\frac{n_2}{2}-\frac{n_3}{4}.$$

A molecule with three chlorine atoms per silicon also carries away more silicon than its chlorine brought in. Its formation, $\mathrm{SiCl_4+H_2\rightleftharpoons SiHCl_3+HCl}$, has the dimensionless constant $K_T=p_3h/(p_4y)$. With $K_T=0.1$ added to the example, the crossover drops from 0.231 to 0.191.

It also limits the advice to raise the pressure. The constants give $p_3/h=K_T(p_4/K_A)^{1/2}$, so at fixed mole fractions compression favours SiHCl₃ over HCl. With $K_T=0.1$ the crossover rises from 0.191 at 1 bar to about 0.21 near 3 bar, then falls back to 0.191 at 10 bar and to 0.0755 at 100 bar. The feed with $x=0.30$ now etches at all these pressures. With $K_T=0.3$ the crossover already falls from 0.152 at 1 bar to 0.134 at 3 bar and 0.095 at 10 bar. Raising the pressure restores growth in the four-species model, but where SiHCl₃ is stable it can promote etching instead.

Could trichlorosilane cause etching by itself? Remove SiCl₂ and set $D=0$, so that $h=p_3$. Then $h^2=K_Tp_4y$, and squaring gives

$$K_T^2p_4^2y^2=h^4=K_Ap_4y^2\quad\Rightarrow\quad p_4=\frac{K_A}{K_T^2}.$$

A partial pressure must stay below the total, so this crossover needs $K_A/K_T^2<P$. For $K_T=0.1$ it would need 4 bar, and at 1 bar there is none. For $K_T=0.3$ it needs 0.444 bar and occurs at $x=0.614$. The dichloride is thus the necessary agent in the four-species model, but not in every chlorosilane gas.

**Q:** How far may I trust such a crossover for my reactor?

**A:** It needs equilibrium constants for your temperature and every chlorosilane that matters there. Even then $D$ is a yield per mole of feed, not a growth rate. It assumes that all the gas reaches equilibrium with the silicon. If part of the gas passes the wafer unchanged and the rest reaches equilibrium, the yield falls but the crossover stays where it is. If the species diffuse to and from the wafer at different rates, however, the gas at the surface need not have the Cl/H ratio of the feed, nor need zero net silicon flux mean $h=2p_2$ there. The observed crossover can then shift. The numerical output below lists the main values for the model.

## Values computed for the example and the checks

```
K_A = 0.04 bar, K_B = 0.09 bar, P = 1.0 bar
a = 0.16667 (dimensionless)
a^2/K_B = 0.30864 1/bar; 1+3a = 1.50000
u at crossover = 0.18335 (dimensionless)
x* from closed form = 0.230778 (mole fraction)
x* from Gibbs minimization = 0.230778 (mole fraction)
crossover partial pressure of SiCl4 = 0.10892 bar
crossover partial pressure of SiCl2 = 0.09901 bar
crossover partial pressure of HCl = 0.19802 bar
crossover partial pressure of H2 = 0.59405 bar
Net solid change, mol Si per mol feed (positive = growth):
x = 0.02: HCl/4 = 0.01620, SiCl2/2 = 0.00332, net = +0.01287
x = 0.05: HCl/4 = 0.03058, SiCl2/2 = 0.01263, net = +0.01796
x = 0.10: HCl/4 = 0.04279, SiCl2/2 = 0.02698, net = +0.01581
x = 0.20: HCl/4 = 0.05331, SiCl2/2 = 0.04918, net = +0.00413
x = 0.30: HCl/4 = 0.05708, SiCl2/2 = 0.06674, net = -0.00966
x = 0.50: HCl/4 = 0.05552, SiCl2/2 = 0.09511, net = -0.03958
maximum growth at x = 0.0579 (mole fraction)
maximum growth = 0.01809 mol Si per mol feed
deposited share of feed Si at x = 0.001: 0.9765
no dichloride, x = 0.50: net = +0.05739 mol/mol
gas-only Si activity at x = 0.8 x*: 1.1927
gas-only Si activity at x = 1.0 x*: 1.0000
gas-only Si activity at x = 1.2 x*: 0.8596
low-pressure limit of x* = 0.12500 (mole fraction)
P = 0.1 bar: x* = 0.13812 (mole fraction)
P = 1.0 bar: x* = 0.23078 (mole fraction)
P = 10.0 bar: x* = 0.53213 (mole fraction)
x = 0.30, P = 1.0 bar: net = -0.00966 mol/mol
x = 0.30, P = 10.0 bar: net = +0.01149 mol/mol
K_B = 0.01 bar, P = 1 bar: x* = 0.74593
K_B = 0.09 bar, P = 1 bar: x* = 0.23078
K_B = 0.30 bar, P = 1 bar: x* = 0.09363
with SiHCl3, K_T = 0.1: x* = 0.19115
no SiCl2, K_T = 0.1: K_A/K_T^2 = 4.000 bar, above P, no crossover
no SiCl2, K_T = 0.3: x* = 0.61418, p(SiCl4) = 0.44444 bar
```
